# Why compression softens silicon's zone-boundary transverse acoustic phonons: a program that tests the result

```python
# Why the zone-boundary transverse acoustic (TA) phonon of silicon softens.
# Result under test, for bonds phi(r) and angle energy kappa/2*(cos+1/3)^2:
#   K_TA(X) = K_bend + 4 phi'/r = K_bend - 16 r P/sqrt(3),
#   K_bend = 32 kappa/(3 r^2),
#   gamma_TA = n/6 - (2/3) phi''/K_bend at P=0, if K_bend ~ r^-n.
# K = M omega^2 (energy per atom K u^2/2), r = bond length, P = pressure,
# M = atomic mass, u = displacement of every atom, gamma = Grueneisen parameter.
# Silicon itself is computed by plane-wave density-functional theory (LDA, GTH
# pseudopotential). Internal units: Hartree atomic units.
import itertools
import numpy as np
from scipy import constants as sc, fft as sfft, linalg
from scipy.optimize import brentq
from scipy.special import erfc
from pyscf.dft import libxc
from pyscf.pbc.gto import pseudo

BOHR_M = sc.value('atomic unit of length')
HARTREE = sc.value('Hartree energy')
ANG = BOHR_M * 1e10
GPA = HARTREE / BOHR_M**3 / 1e9
NPM = HARTREE / BOHR_M**2
MASS = 28.085 * sc.atomic_mass / sc.m_e
THZ = HARTREE / sc.hbar / (2 * np.pi) / 1e12

# Four-atom cell, origin at an inversion centre; atom order A1, B1, A2, B2.
LATT = np.array([[.5, .5, 0], [.5, -.5, 0], [0, 0, 1.]])
FRAC = np.array([[.5, .75, .625], [0, .75, .875],
                 [0, .25, .125], [.5, .25, .375]])
TA = np.outer([1, 1, -1, -1], [1, 1, 0]) / np.sqrt(2)
OPT = np.outer([1, -1, 1, -1], [0, 0, 1.])
REST = np.zeros((4, 3))

GRID = (20, 20, 30)
NGRID = int(np.prod(GRID))
MILLER = np.stack(np.meshgrid(*[np.rint(np.fft.fftfreq(n, 1 / n)).astype(int)
                                for n in GRID], indexing='ij'),
                  -1).reshape(-1, 3)
# Plane waves are chosen once, at this lattice constant, for all volumes.
A_REF = 5.30 / ANG
RECIP_REF = 2 * np.pi * np.linalg.inv(A_REF * LATT).T
OUTER_CUT = 12.0

PP = pseudo.load('gth-pade', 'Si')
Z_ION, R_LOC, C_LOC = sum(PP[0]), PP[1], PP[3]
assert len(C_LOC) == 1
R_S, H_S = PP[5][0], np.array(PP[5][2], float).reshape(2, 2)
R_P, H_P = PP[6][0], float(np.array(PP[6][2], float).ravel()[0])


def ewald(cell, tau, struct, g2, vol, eta):
    """Energy of the ion lattice in a neutralizing background."""
    images = np.array(list(itertools.product(range(-2, 3), repeat=3))) @ cell
    pos = tau @ cell
    dist = np.linalg.norm(pos[:, None, None] - pos[None, :, None]
                          + images[None, None], axis=-1).ravel()
    dist = dist[dist > 1e-8]
    real = 0.5 * np.sum(erfc(eta * dist) / dist)
    recip = 2 * np.pi / vol * np.sum(struct[1:]**2 / g2[1:]
                                     * np.exp(-g2[1:] / (4 * eta**2)))
    return Z_ION**2 * (real + recip - 4 * eta / np.sqrt(np.pi)
                       - 16 * np.pi / (2 * vol * eta**2))


def symmetrize(rho):
    """Mirror and glide operations shared by all structures used here."""
    flip2 = (GRID[1] // 2 - np.arange(GRID[1])) % GRID[1]
    flip3 = (GRID[2] // 2 - np.arange(GRID[2])) % GRID[2]
    rho = 0.5 * (rho + rho[:, flip2, :])
    return 0.5 * (rho + np.roll(rho, GRID[0] // 2, axis=0)[:, :, flip3])


def plane_wave_block(k, recip, ecut, struct, vol):
    """Fixed part of H: rows are inner then outer waves, columns inner."""
    e_ref = 0.5 * np.sum(((MILLER + k) @ RECIP_REF)**2, axis=1)
    inner = np.where(e_ref <= ecut)[0]
    outer = np.where((e_ref > ecut) & (e_ref <= OUTER_CUT))[0]
    n_in = len(inner)
    m = MILLER[np.concatenate([inner, outer])]
    q = (m + k) @ recip
    q2 = np.sum(q**2, axis=1)
    diff = m[:, None] - m[None, :n_in]
    assert np.all(np.abs(diff).max(axis=(0, 1)) < np.array(GRID) // 2)
    diff %= np.array(GRID)
    idx = (diff[..., 0] * GRID[1] + diff[..., 1]) * GRID[2] + diff[..., 2]
    x2 = q2 * R_S**2
    ps = np.array([4 * np.sqrt(2) * np.ones_like(x2),
                   8 * np.sqrt(2 / 15) * (3 - x2)])
    ps *= R_S**1.5 * np.pi**1.25 * np.exp(-x2 / 2)
    pp = (8 / np.sqrt(3) * R_P**2.5 * np.pi**1.25
          * np.exp(-q2 * R_P**2 / 2))[:, None] * q
    fixed = struct[idx] / vol / (4 * np.pi) \
        * (ps.T @ H_S @ ps[:, :n_in] + 3 * H_P * pp @ pp[:n_in].T)
    fixed[np.arange(n_in), np.arange(n_in)] += 0.5 * q2[:n_in]
    diag = 0.5 * q2 + struct[0] / vol / (4 * np.pi) \
        * (np.sum(ps * (H_S @ ps), axis=0) + 3 * H_P * np.sum(pp**2, axis=1))
    return inner, idx, fixed, diag[n_in:]


last_density = []      # electrons per cell volume, start of the next run


def dft_energy(a, disp, ecut=6.0, mesh=(4, 4, 2), parts=False):
    """Self-consistent LDA energy per atom for cubic constant a."""
    cell = a * LATT
    recip = 2 * np.pi * np.linalg.inv(cell).T
    vol = abs(np.linalg.det(cell))
    tau = FRAC + disp @ np.linalg.inv(cell)
    g2 = np.sum((MILLER @ recip)**2, axis=1)
    struct = np.exp(-2j * np.pi * (MILLER @ tau.T)).sum(axis=1)
    assert np.abs(struct.imag).max() < 1e-8
    struct = struct.real
    coul = np.zeros(NGRID)
    coul[1:] = 4 * np.pi / g2[1:]
    vion = (-Z_ION * coul + (2 * np.pi)**1.5 * R_LOC**3 * C_LOC[0]) \
        * np.exp(-g2 * R_LOC**2 / 2)
    vion[0] += 2 * np.pi * Z_ION * R_LOC**2
    vion *= struct / vol
    e_ion = ewald(cell, tau, struct, g2, vol, 0.6)
    assert abs(e_ion - ewald(cell, tau, struct, g2, vol, 0.7)) < 1e-7

    kpts = itertools.product(*[[(2 * i + 1) / (2 * n) for i in range(n // 2)]
                               for n in mesh])
    blocks = [plane_wave_block(np.array(k), recip, ecut, struct, vol)
              for k in kpts]
    if last_density:
        rho = last_density[0] / vol
    else:
        start = Z_ION / vol * struct * np.exp(-0.72 * g2)
        rho = sfft.ifftn(start.reshape(GRID)).real * NGRID
    inputs, residuals = [], []
    for _ in range(30):
        dens = np.maximum(rho.ravel(), 1e-12)
        exc, vxc = libxc.eval_xc('lda,vwn', dens, spin=0, deriv=1)[:2]
        vx = np.asarray(vxc[0]).ravel()
        rho_g = sfft.fftn(rho).real.ravel() / NGRID
        veff = vion + coul * rho_g \
            + sfft.fftn(vx.reshape(GRID)).real.ravel() / NGRID
        band, out, states = 0.0, np.zeros(GRID), []
        for inner, idx, fixed, _diag in blocks:
            n_in = len(inner)
            eps, coef = linalg.eigh(fixed[:n_in] + veff[idx[:n_in]],
                                    check_finite=False,
                                    subset_by_index=[0, 7])
            states.append((eps, coef))
            band += 2 * eps.sum() / len(blocks)
            wave = np.zeros((8, NGRID), complex)
            wave[:, inner] = coef.T
            wave = sfft.ifftn(wave.reshape((8,) + GRID),
                              axes=(1, 2, 3)) * NGRID
            out += 2 * np.sum(wave.real**2 + wave.imag**2, axis=0) \
                / vol / len(blocks)
        energy = band - 0.5 * vol * np.sum(coul * rho_g**2) + e_ion \
            + np.sum((exc - vx) * rho.ravel()) * vol / NGRID
        res = (symmetrize(out) - rho).ravel()
        if np.sqrt(np.mean(res**2)) * vol < 5e-4:
            last_density[:] = [rho * vol]
            # Second-order energy of the plane waves outside the basis.
            extra = 0.0
            for (inner, idx, fixed, diag), (eps, coef) in zip(blocks, states):
                n_in = len(inner)
                coupling = (fixed[n_in:] + veff[idx[n_in:]]) @ coef
                gap = diag[:, None] + veff[0] - eps[None]
                extra -= 2 * np.sum(coupling**2 / gap) / len(blocks)
            if parts:
                return (energy + extra) / 4, extra / 4
            return (energy + extra) / 4
        inputs.append(rho.ravel().copy())
        residuals.append(res)
        best, best_res = inputs[-1], res
        if len(inputs) > 1:
            d_in = np.array([inputs[-1] - x for x in inputs[:-1]])
            d_res = np.array([res - x for x in residuals[:-1]])
            c = np.linalg.lstsq(d_res @ d_res.T, d_res @ res, rcond=1e-12)[0]
            best, best_res = best - c @ d_in, res - c @ d_res
        rho = (best + 0.6 * best_res).reshape(GRID)
    raise RuntimeError('self-consistency not reached')


# Equation of state: quadratic in V^(-2/3) (second-order Birch form).
a_list = np.array([5.10, 5.20, 5.30, 5.40, 5.50]) / ANG
v_list = a_list**3 / 8
e_list, extra_list = np.array([dft_energy(a, REST, parts=True)
                               for a in a_list]).T
x_list = v_list**(-2 / 3)


def birch_fit(energies):
    coef = np.polyfit(x_list, energies, 2)
    vol0 = (-coef[1] / (2 * coef[0]))**(-1.5)
    return coef, vol0, 8 / 9 * coef[0] * vol0**(-7 / 3)


(c2, c1, c0), v0, bulk = birch_fit(e_list)
_, v0_plain, bulk_plain = birch_fit(e_list - extra_list)
fit_error = np.abs(np.polyval([c2, c1, c0], x_list) - e_list).max()
assert fit_error < 1e-4, f'misfit {fit_error}, energies {e_list}'
assert 70 < bulk * GPA < 130, f'bulk modulus {bulk * GPA} GPa'


def pressure(v):
    return 2 / 3 * v**(-5 / 3) * (c1 + 2 * c2 * v**(-2 / 3))


p1 = 8.0 / GPA
v1 = brentq(lambda v: pressure(v) - p1, 0.75 * v0, v0)
a0, a1 = (8 * v0)**(1 / 3), (8 * v1)**(1 / 3)
r0, r1 = np.sqrt(3) / 4 * a0, np.sqrt(3) / 4 * a1

# Frozen phonons at zero pressure and under compression.
U_TA, U_OPT = 0.08, 0.05
k_ta, k_opt = [], []
for a in (a0, a1):
    e_rest, extra_rest = dft_energy(a, REST, parts=True)
    k_ta.append(2 * (dft_energy(a, U_TA * TA) - e_rest) / U_TA**2)
    k_opt.append(2 * (dft_energy(a, U_OPT * OPT) - e_rest) / U_OPT**2)
    if a == a0:
        extra_a0 = extra_rest
        k_double = 2 * (dft_energy(a, 2 * U_TA * TA) - e_rest) / (2*U_TA)**2
assert 0 < k_ta[1] < k_ta[0], f'K_TA {k_ta}'
assert k_opt[1] > k_opt[0], f'K optical {k_opt}'
assert abs(k_double / k_ta[0] - 1) < 0.10, f'{k_double}, {k_ta[0]}'
k_dense = []
for a in (a0, a1):
    e_pair = [dft_energy(a, d, 4.0, (6, 6, 2)) for d in (REST, U_TA * TA)]
    k_dense.append(2 * (e_pair[1] - e_pair[0]) / U_TA**2)
assert k_dense[1] < k_dense[0], f'K_TA check {k_dense}'

# Separation of the computed TA stiffness.
k_force = -16 * r1 * p1 / np.sqrt(3)
k_bend1 = k_ta[1] - k_force
n_bend = -np.log(k_bend1 / k_ta[0]) / np.log(r1 / r0)
assert k_bend1 > k_ta[0], f'bending part {k_ta[0]} -> {k_bend1}'
phi2 = 4 * np.sqrt(3) * r0 * bulk
kappa = 3 * k_ta[0] * r0**2 / 32
k_opt_model = 8 / 3 * phi2 + 512 * kappa / (27 * r0**2)
assert abs(k_opt_model / k_opt[0] - 1) < 0.25, f'{k_opt_model}, {k_opt[0]}'

# Explicit lattice energy of the bond model, with a Morse bond.
ALPHA = 0.8
DEPTH = phi2 / (2 * ALPHA**2)


def morse(r):
    return DEPTH * ((1 - np.exp(-ALPHA * (r - r0)))**2 - 1)


def morse_d1(r):
    y = np.exp(-ALPHA * (r - r0))
    return 2 * DEPTH * ALPHA * y * (1 - y)


def morse_d2(r):
    y = np.exp(-ALPHA * (r - r0))
    return 2 * DEPTH * ALPHA**2 * y * (2 * y - 1)


def lattice_energy(r, disp, phi):
    a = 4 * r / np.sqrt(3)
    pos = FRAC @ (a * LATT) + disp
    images = np.array(list(itertools.product((-1, 0, 1), repeat=3))) \
        @ (a * LATT)
    total = 0.0
    for p in pos:
        vec = (pos[None] + images[:, None] - p).reshape(-1, 3)
        dist = np.linalg.norm(vec, axis=1)
        near = (dist > 1e-6) & (dist < 1.3 * r)
        assert near.sum() == 4
        unit = vec[near] / dist[near][:, None]
        cosines = (unit @ unit.T)[np.triu_indices(4, 1)]
        total += 0.5 * phi(dist[near]).sum() \
            + 0.5 * kappa * np.sum((cosines + 1 / 3)**2)
    return total / 4


def lattice_stiffness(r, pattern, phi, u=5e-3):
    return (lattice_energy(r, u * pattern, phi)
            + lattice_energy(r, -u * pattern, phi)
            - 2 * lattice_energy(r, REST, phi)) / u**2


def close(x, y, tol=1e-3):
    return abs(x - y) < tol * abs(y)


slope = morse_d1(r1)
bend_r1 = 32 * kappa / (3 * r1**2)
model_ta = lattice_stiffness(r1, TA, morse)
assert close(model_ta, bend_r1 + 4 * slope / r1)
assert close(lattice_stiffness(r1, OPT, morse), 8 / 3 * morse_d2(r1)
             + 16 / 3 * slope / r1 + 512 * kappa / (27 * r1**2))
h = 1e-3
vol_atom = 8 * np.array([r1 - h, r1 + h])**3 / (3 * np.sqrt(3))
e_side = [lattice_energy(r, REST, morse) for r in (r1 - h, r1 + h)]
p_model = -(e_side[1] - e_side[0]) / (vol_atom[1] - vol_atom[0])
assert close(p_model, -np.sqrt(3) * slope / (4 * r1**2))
assert close(model_ta, bend_r1 - 16 * r1 * p_model / np.sqrt(3))
# Without the linear bond term only the bending stiffness must remain.
model_noforce = lattice_stiffness(r1, TA, lambda r: morse(r) - slope*(r - r1))
assert close(model_noforce, bend_r1)
k_side = [lattice_stiffness(r0 * s, TA, morse) for s in (0.999, 1.001)]
gamma_model = -0.5 * np.log(k_side[1] / k_side[0]) \
    / (3 * np.log(1.001 / 0.999))
gamma_formula = 2 / 6 - 2 / 3 * phi2 / k_ta[0]
assert close(gamma_model, gamma_formula, 5e-3)


def freq(k):
    return np.sqrt(k / MASS) * THZ


def grueneisen(k):
    return -0.5 * np.log(k[1] / k[0]) / np.log(v1 / v0)


# Ceiling on vibrational pressure: all modes treated like the optical one.
omega = np.sqrt(k_opt[0] / MASS)
kt = sc.k * 300 / HARTREE
p_vib = 3 * grueneisen(k_opt) * 0.5 * omega / np.tanh(omega / (2*kt)) / v0
p_zero = p1 * k_ta[0] / (k_ta[0] - k_ta[1])

print('LDA, GTH pseudopotential; k mesh 4x4x2 (4-atom cell)')
print(f'basis 6 Ha at a = {A_REF*ANG:.2f} A, second order to '
      f'{OUTER_CUT:.0f} Ha')
print(f'displacements: TA {U_TA*ANG:.4f} A, optical {U_OPT*ANG:.4f} A')
print(f'lattice constant at P=0: {a0*ANG:.3f} A')
print(f'bulk modulus at P=0: {bulk*GPA:.1f} GPa')
print(f'largest equation-of-state misfit: {fit_error*1e3:.4f} mHa/atom')
print(f'second-order basis energy at P=0: {extra_a0*1e3:.2f} mHa/atom')
print(f'fit without it: a = {(8*v0_plain)**(1/3)*ANG:.3f} A, '
      f'B = {bulk_plain*GPA:.1f} GPa')
print(f'compressed state: P = {p1*GPA:.2f} GPa, a = {a1*ANG:.3f} A')
print(f'bond length: {r0*ANG:.4f} -> {r1*ANG:.4f} A')
print(f'volume ratio V1/V0: {v1/v0:.4f}')
print(f'K_TA(X): {k_ta[0]*NPM:.2f} -> {k_ta[1]*NPM:.2f} N/m')
print(f'TA(X) frequency: {freq(k_ta[0]):.3f} -> {freq(k_ta[1]):.3f} THz')
print(f'K optical(Gamma): {k_opt[0]*NPM:.1f} -> {k_opt[1]*NPM:.1f} N/m')
print(f'optical frequency: {freq(k_opt[0]):.3f} -> {freq(k_opt[1]):.3f} THz')
print(f'mean Grueneisen parameter, TA(X): {grueneisen(k_ta):.2f}')
print(f'mean Grueneisen parameter, optical: {grueneisen(k_opt):.2f}')
print(f'bond-force part of K_TA at P1: {k_force*NPM:.2f} N/m')
print(f'bending part: {k_ta[0]*NPM:.2f} -> {k_bend1*NPM:.2f} N/m')
print(f'change of bending part: {(k_bend1-k_ta[0])*NPM:+.2f} N/m')
print(f'total change of K_TA: {(k_ta[1]-k_ta[0])*NPM:+.2f} N/m')
print(f'bending exponent n (K_bend ~ r^-n): {n_bend:.2f}')
print(f"bond stiffness phi'' from bulk modulus: {phi2*NPM:.1f} N/m")
print(f"ratio phi''/K_bend at P=0: {phi2/k_ta[0]:.2f}")
print(f"softening threshold 4 phi''/n: {4*phi2/n_bend*NPM:.1f} N/m")
print(f'initial gamma_TA from n and ratio: '
      f'{n_bend/6 - 2/3*phi2/k_ta[0]:.2f}')
print(f'angle constant kappa at P=0: {kappa*HARTREE/sc.e:.3f} eV')
print(f'K optical predicted by bond model: {k_opt_model*NPM:.1f} N/m')
print(f'prediction / direct LDA value: {k_opt_model/k_opt[0]:.3f}')
print(f'Morse model (alpha {ALPHA/ANG:.3f} 1/A) at r1, constant kappa:')
print(f'  model pressure: {p_model*GPA:.2f} GPa')
print(f'  K_TA with bond force: {model_ta*NPM:.2f} N/m')
print(f'  K_TA without bond force: {model_noforce*NPM:.2f} N/m')
print(f'  gamma_TA numerical, formula: {gamma_model:.3f}, '
      f'{gamma_formula:.3f}')
print(f'K_TA change on doubling displacement: '
      f'{100*(k_double/k_ta[0]-1):+.2f} %')
print(f'K_TA, basis 4 Ha and mesh 6x6x2: {k_dense[0]*NPM:.2f} -> '
      f'{k_dense[1]*NPM:.2f} N/m')
print(f'K_TA ratio P1/P0, main and check: {k_ta[1]/k_ta[0]:.3f}, '
      f'{k_dense[1]/k_dense[0]:.3f}')
print(f'rough ceiling, vibrational pressure at 300 K: {p_vib*GPA:.2f} GPa')
print(f'linear extrapolation to K_TA = 0: {p_zero*GPA:.1f} GPa')
print('tests ok')
```

Printed output:

```
LDA, GTH pseudopotential; k mesh 4x4x2 (4-atom cell)
basis 6 Ha at a = 5.30 A, second order to 12 Ha
displacements: TA 0.0423 A, optical 0.0265 A
lattice constant at P=0: 5.332 A
bulk modulus at P=0: 108.3 GPa
largest equation-of-state misfit: 0.0040 mHa/atom
second-order basis energy at P=0: -13.40 mHa/atom
fit without it: a = 5.276 A, B = 123.9 GPa
compressed state: P = 8.00 GPa, a = 5.218 A
bond length: 2.3087 -> 2.2593 A
volume ratio V1/V0: 0.9372
K_TA(X): 28.94 -> 17.70 N/m
TA(X) frequency: 3.965 -> 3.101 THz
K optical(Gamma): 469.4 -> 531.8 N/m
optical frequency: 15.967 -> 16.996 THz
mean Grueneisen parameter, TA(X): -3.79
mean Grueneisen parameter, optical: 0.96
bond-force part of K_TA at P1: -16.70 N/m
bending part: 28.94 -> 34.40 N/m
change of bending part: +5.45 N/m
total change of K_TA: -11.24 N/m
bending exponent n (K_bend ~ r^-n): 7.98
bond stiffness phi'' from bulk modulus: 173.2 N/m
ratio phi''/K_bend at P=0: 5.99
softening threshold 4 phi''/n: 86.8 N/m
initial gamma_TA from n and ratio: -2.66
angle constant kappa at P=0: 0.903 eV
K optical predicted by bond model: 513.4 N/m
prediction / direct LDA value: 1.094
Morse model (alpha 1.512 1/A) at r1, constant kappa:
  model pressure: 8.12 GPa
  K_TA with bond force: 13.28 N/m
  K_TA without bond force: 30.22 N/m
  gamma_TA numerical, formula: -3.658, -3.657
K_TA change on doubling displacement: +1.58 %
K_TA, basis 4 Ha and mesh 6x6x2: 32.14 -> 20.63 N/m
K_TA ratio P1/P0, main and check: 0.612, 0.642
rough ceiling, vibrational pressure at 300 K: 0.94 GPa
linear extrapolation to K_TA = 0: 20.6 GPa
tests ok
```
